The Born rule in SIC form (urgleichung)

A quantum state in d dimensions can be replaced by the d² outcome probabilities of one reference measurement, a symmetric informationally complete measurement (SIC). This page derives the Born rule in terms of those probabilities, finds the condition that marks the pure states, constructs a SIC for d = 4 and applies it to a spin-3/2 model of the silicon vacancy in SiC.

1. Premises and conventions

The Hilbert space is complex and has finite dimension d ≥ 2. The identity operator is I, the trace is tr, and i is the imaginary unit. The indices k and l label SIC outcomes and run from 1 to d². The index j labels the outcomes of a second, arbitrary measurement. The inner product ⟨u|v⟩ is antilinear in u.

(A1) A state is a Hermitian, positive semidefinite operator ρ with tr ρ = 1. It is pure if ρ = |ψ⟩⟨ψ| for a unit vector ψ.

(A2) A measurement is a set of positive semidefinite operators E_j with Σ_j E_j = I, called a positive operator-valued measure (POVM). Outcome j has the probability given by the Born rule,

    q(j) = tr(ρE_j).    (1)

(A3) There are d² rank-one projectors Π_k with

    tr(Π_k Π_l) = (d δ_kl + 1)/(d + 1),    (2)

where δ_kl is the Kronecker delta. Thus tr Π_k = 1, and two different projectors have the overlap 1/(d + 1). Such a set is called a SIC. For general d its existence is a premise; for d = 4 it is proved in section 8.

(A4) When a measurement is followed by another, an outcome with operator E changes the state by the Lüders rule, ρ → √E ρ √E / tr(ρE). This premise enters the two-stage experiment of section 6 and its numerical example. The other results rest on A1 to A3.

2. The projectors form a basis

The Hermitian operators form a real vector space. A Hermitian matrix has d real diagonal entries and d(d − 1)/2 independent complex entries above the diagonal, so this space has dimension d + d(d − 1) = d².

Take any real combination X = Σ_k λ_k Π_k. Its trace is Σ_k λ_k. Multiplying by Π_l, taking the trace and using (2) gives

    tr(XΠ_l) = (d λ_l + tr X)/(d + 1).    (3)

If X = 0, both traces in (3) vanish, and so λ_l = 0 for every l. The d² projectors are therefore linearly independent. Their number equals the dimension of the space, so every Hermitian operator has a unique expansion in them, with real coefficients.

3. The projectors define a measurement

Sum (2) over l at fixed k. One term equals 1, and the other d² − 1 terms equal 1/(d + 1):

    Σ_l tr(Π_k Π_l) = 1 + (d² − 1)/(d + 1) = d.

Now consider the Hermitian operator M = Σ_k Π_k − d I. Expanding its square, with tr Π_k = 1 and tr I = d, gives

    tr M² = Σ_k Σ_l tr(Π_k Π_l) − 2d Σ_k tr Π_k + d² tr I
          = d³ − 2d³ + d³ = 0.

The trace of M² is the sum of the squares of the real eigenvalues of M. All these eigenvalues are therefore zero, M = 0, and

    Σ_k Π_k = d I.    (4)

By (4), the positive operators Π_k/d sum to I and form a POVM, the SIC measurement. By (1), its outcome probabilities are

    p(k) = tr(ρΠ_k)/d.    (5)

They sum to 1. Since tr(ρΠ_k) is an expectation value of ρ in a unit vector, and the eigenvalues of ρ lie between 0 and 1, each probability obeys 0 ≤ p(k) ≤ 1/d.

4. The state from its SIC probabilities

By section 2 we may write ρ = Σ_k w(k) Π_k with unique real weights w(k). The condition tr ρ = 1 gives Σ_k w(k) = 1. Put X = ρ in (3) and use (5) on the left side:

    d p(k) = [d w(k) + 1]/(d + 1).

Solving for the weight gives

    w(k) = (d + 1) p(k) − 1/d,    (6)

and hence

    ρ = Σ_k [(d + 1) p(k) − 1/d] Π_k.    (7)

The probabilities p(k) thus determine the state, which is the meaning of "informationally complete". Summing (6) over the d² outcomes returns (d + 1) − d = 1, as required. The bounds on p(k) become −1/d ≤ w(k) ≤ 1.

5. The urgleichung

For an arbitrary POVM with operators E_j, define

    r(j|k) = tr(E_j Π_k).    (8)

By (1), this is the probability of outcome j when the system is prepared in the state Π_k. It is non-negative, and Σ_j r(j|k) = tr Π_k = 1, so it is a conditional probability.

Insert (7) into the Born rule (1). The trace is linear, so the sum and the real weights can be taken outside it:

    q(j) = tr[E_j Σ_k w(k) Π_k] = Σ_k w(k) tr(E_j Π_k).

With (6) and (8) this is

    q(j) = Σ_k [(d + 1) p(k) − 1/d] r(j|k).    (9)

Equation (9) is the urgleichung. The state enters through p(k), the measurement through r(j|k), and the Hilbert space through the number d. The result is normalised, because Σ_j q(j) = Σ_k w(k) = 1.

The steps can be reversed. If p and r are given by (5) and (8), the right side of (9) equals the trace of E_j with the right side of (7), which is tr(ρE_j). Equations (1) and (9) are therefore equivalent for every state, pure or mixed, and every POVM, in any finite dimension in which a SIC exists.

6. Comparison with a two-stage experiment

In (9) the measurement E_j acts directly on ρ, and the SIC measurement is not carried out. Consider now a different experiment, in which the SIC is measured first and E_j afterwards.

The square root of Π_k/d is Π_k/√d. For a rank-one projector, Π_k ρ Π_k = tr(ρΠ_k) Π_k. By A4, an outcome k with p(k) > 0 therefore leaves the state

    Π_k ρ Π_k / [d p(k)] = Π_k.

The second measurement then gives j with probability r(j|k). By the law of total probability, the probability of j in this two-stage experiment, whatever the first outcome, is

    c(j) = Σ_k p(k) r(j|k).    (10)

To relate c to q, split (9) into its two terms. Equation (4) gives Σ_k r(j|k) = d tr E_j, so

    q(j) = (d + 1) c(j) − tr E_j.    (11)

It follows that q(j) − c(j) = [d q(j) − tr E_j]/(d + 1). The two experiments agree on outcome j when q(j) = tr E_j/d, the value for the maximally mixed state I/d, and they differ otherwise.

For a measurement in an orthonormal basis, each E_j is a rank-one projector with trace 1. Then c(j) = [q(j) + 1]/(d + 1). As q(j) ranges from 0 to 1, c(j) ranges from 1/(d + 1) to 2/(d + 1).

7. Pure states

In tr ρ², replace one factor ρ by its expansion and use (5) and (6):

    tr ρ² = Σ_k w(k) tr(ρΠ_k)
          = d Σ_k [(d + 1) p(k) − 1/d] p(k)
          = d(d + 1) Σ_k p(k)² − 1.    (12)

The eigenvalues of ρ are non-negative and sum to 1. The sum of their squares is therefore at most 1, and equality requires one eigenvalue to be 1 and the rest 0, which is a pure state. By the Cauchy–Schwarz inequality the same sum is at least 1/d, with equality for ρ = I/d. Equation (12) turns these limits into

    1/d² ≤ Σ_k p(k)² ≤ 2/[d(d + 1)].

For probabilities that come from a state through (5), purity is thus equivalent to

    Σ_k p(k)² = 2/[d(d + 1)].    (13)

This has a consequence for the signs of the weights. Squaring (6), summing over k and inserting (13) gives, for a pure state,

    Σ_k w(k)² = (d + 1)² Σ_k p(k)² − 2(d + 1)/d + 1 = 1.

Suppose that no weight is negative. The weights sum to 1, so each lies between 0 and 1, and every term of Σ_k w(k)[1 − w(k)] is non-negative. This sum equals 1 − 1 = 0, so each weight is 0 or 1, and ρ is one of the Π_k. Every other pure state has at least one negative weight. For such a state the bracket in (9) is not a probability distribution, although p, r and q all are.

8. A SIC for d = 4

Let x be a positive number and let a and b be signs, each +1 or −1. In an orthonormal basis, define four families of four vectors:

    v₁(a,b) = (x, a, b, ab)
    v₂(a,b) = (ia, x, b, −iab)
    v₃(a,b) = (ia, ib, x, −ab)
    v₄(a,b) = (ia, b, −iab, x)

Each vector has the squared norm N = x² + 3. The label k now stands for a family together with a pair of signs, and Π_k = |v_k⟩⟨v_k|/N.

Take the signs (a,b) in the first vector and (a′,b′) in the second. Within one family the inner product is

    x² + aa′ + bb′ + aa′bb′ = x² − 1 + (1 + aa′)(1 + bb′).

For two different vectors at least one of aa′ and bb′ is −1, which leaves x² − 1. Between families, the inner products factorise because each sign squares to 1:

    ⟨v₁|v₂⟩ = (a + ia′)(x − ia′bb′)
    ⟨v₁|v₃⟩ = (b + ia′)(x + iabb′)
    ⟨v₁|v₄⟩ = (ab + ia′)(x − iaa′b′)
    ⟨v₂|v₃⟩ = (b + ib′)(x − iaa′b′)
    ⟨v₂|v₄⟩ = (b′ + iab)(x − ia′b)
    ⟨v₃|v₄⟩ = −(ab + ia′b′)(x + iab′)

In each line the first factor has squared modulus 2 and the second x² + 1. All overlaps are therefore equal in modulus if (x² − 1)² = 2(x² + 1), that is, if x⁴ − 4x² − 1 = 0. The positive root for x² is

    x² = 2 + √5,  so that  N = 5 + √5.

Then x² − 1 = 1 + √5 = N/√5. For k ≠ l this gives tr(Π_k Π_l) = (x² − 1)²/N² = 1/5, which is (2) for d = 4.

9. Numerical illustration: the silicon vacancy in SiC

We model the vacancy as an isolated spin 3/2, so d = 4, and the numbers below belong to this model. Spin operators are in units of ħ, and S_x has real, non-negative matrix elements. The basis vectors j = 1, 2, 3, 4 are the eigenstates of S_z with m = 3/2, 1/2, −1/2, −3/2. We assume the Hamiltonian

    H = hD(S_z² − 5/4),

with Planck's constant h and an assumed zero-field parameter D = 35 MHz. Its eigenvalues are +hD for m = ±3/2 and −hD for m = ±1/2.

The spin starts in the state (3√3, 3√3, 3, 1)/8, the eigenvector of S_z cos θ + S_x sin θ with eigenvalue 3/2 for θ = π/3. After a time t = 3 ns, the evolution operator exp(−iHt/ħ) has turned it into

    ψ = (3√3 exp(−iφ), 3√3 exp(iφ), 3 exp(iφ), exp(−iφ))/8,

with φ = 2πDt = 0.660 rad. Equation (5) becomes p(k) = |⟨v_k|ψ⟩|²/(4N), with x = 2.0582 and N = 7.2361. The table lists the sixteen probabilities by family and by signs (a,b). Its last column is the family sum F.

    family   (+,+)    (+,−)    (−,+)    (−,−)    F
    1        0.1358   0.0591   0.0476   0.0844   0.3269
    2        0.0507   0.0028   0.1708   0.1025   0.3269
    3        0.0169   0.0057   0.0837   0.0948   0.2011
    4        0.0003   0.0723   0.0697   0.0029   0.1452

The squares of the sixteen entries sum to 0.1000, in agreement with the value 1/10 that (13) requires for d = 4. The weights are w(k) = 5p(k) − 1/4, so each entry below 1/20 has a negative weight. The lowest weight is -0.249.

Let the second measurement be that of S_z, with E_j the projector on basis vector j. By (8), r(j|k) is the squared modulus of component j of v_k, divided by N. It equals x²/N = 0.5854 when k belongs to family j, and 1/N = 0.1382 otherwise. The difference between these two values is 1/√5.

All sixteen weights sum to 1, and the four weights of family j sum to 5F_j − 1. Equations (9) and (10) therefore reduce to

    q(j) = 1/N + (5F_j − 1)/√5,
    c(j) = 1/N + F_j/√5.

The next table compares them with the Born rule in its operator form, which here gives |ψ_j|².

    m       q from (9)   |ψ_j|²    c from (10)
    +3/2    0.4219       0.4219    0.2844
    +1/2    0.4219       0.4219    0.2844
    −1/2    0.1406       0.1406    0.2281
    −3/2    0.0156       0.0156    0.2031

The urgleichung reproduces the four Born probabilities. The two-stage probabilities lie between 1/5 and 2/5 and satisfy q(j) = 5c(j) − 1, as (11) requires. Carrying out the SIC measurement first raises the probability of m = −3/2 from 0.0156 to 0.2031.